# Antisymmetric Stretch of a Bent Si–O–Si Molecule and Its Angle Dependence, part 2

An oxygen atom bridges two silicon atoms. Two questions are asked about its antisymmetric stretching vibration: which atoms must be displaced when the force constants are computed, and whether the frequency can give the bond angle. The model is a free molecule of three atoms, treated harmonically. At the start, 980 cm⁻¹ was quoted for displacing oxygen alone and 1115 cm⁻¹ for letting silicon move too, both at 160°.

Hartree atomic units are used: $\hbar$, the electron mass and the elementary charge are one. An angular frequency $\omega$ then has the same numerical value as the energy $\hbar\omega$ in hartree.

Oxygen has mass $m$ and each silicon atom has mass $M$. Both bonds have equilibrium length $r$, with angle $\theta$ at oxygen; $s=\sin(\theta/2)$, $c=\cos(\theta/2)$ and $x=1-\cos\theta=2s^2$. For bond-length changes $\delta r_1$, $\delta r_2$ and angle change $\delta\theta$, the energy is

$$
V=\tfrac12 f(\delta r_1^2+\delta r_2^2)+f'\,\delta r_1\delta r_2
+\tfrac12 h\,\delta\theta^2+g(\delta r_1+\delta r_2)\delta\theta .
$$

The unit vectors from oxygen to the silicon atoms are $\mathbf e_1=(-s,-c,0)$ and $\mathbf e_2=(s,-c,0)$, with $x$ components along the Si–Si line. The vibration is odd under the mirror operation that exchanges the silicon atoms. The atomic displacements are $\mathbf u_1=(a,b,0)$, $\mathbf u_2=(a,-b,0)$ and $\mathbf u_O=(q,0,0)$. Then $\delta r_2=S$, $\delta r_1=-S$ and $\delta\theta=0$, where $S=s(a-q)+cb$. With $k=f-f'$, the bond tensions are $\pm kS$, and

$$
M\ddot a=-ksS,\quad M\ddot b=-kcS,\quad m\ddot q=2ksS,\qquad
\omega^2=k\left[\frac1M+\frac{x}{m}\right].
$$

The silicon-to-oxygen amplitude ratio and the oxygen share $P$ of the kinetic energy are

$$
\frac{|\mathbf u_{Si}|}{|\mathbf u_O|}=\frac{1/M}{2s/m}=\frac{m}{2Ms},
\qquad
P=\frac{x/m}{1/M+x/m}.
$$

### Dependence on the bond angle

Hold $k$ and the masses fixed and differentiate $\omega^2$. Since $dx/d\theta=\sin\theta$,

$$
2\omega\frac{d\omega}{d\theta}=\frac{k\sin\theta}{m},
\qquad
\frac{d\omega}{d\theta}=\frac{k\sin\theta}{2m\omega}.
$$

The slope is positive for $0<\theta<\pi$, so opening the angle raises the frequency. The reason is geometric. The forces of the two bonds on oxygen add to $2ksS$, and the component of the resulting acceleration along a bond brings in a second factor $s$.

The relative slope follows on dividing by $\omega$. With $\sin\theta=2sc$ and $k/\omega^2=1/(1/M+x/m)$,

$$
\frac1\omega\frac{d\omega}{d\theta}
=\frac{sc/m}{1/M+x/m}
=\frac P2\cot\frac\theta2 ,
$$

where the last step uses $sc=(x/2)(c/s)$. For infinitely heavy silicon $P=1$. Finite silicon mass thus reduces the relative angle dependence by the factor $P$.

### The linear and heavy-silicon limits

At $\theta=\pi$ the frequency takes the value

$$
\omega_\pi^2=k\left(\frac1M+\frac2m\right)=\frac{k(m+2M)}{mM},
$$

which is that of a linear molecule. Near this geometry write $\theta=\pi-\delta$. Then $x=1+\cos\delta=2-\delta^2/2$ up to terms of order $\delta^4$, and

$$
\frac{\omega^2}{\omega_\pi^2}=1-\frac{k\delta^2}{2m\,\omega_\pi^2}
=1-\frac{M\delta^2}{2(m+2M)} .
$$

Taking the square root halves the small term:

$$
\omega\simeq\omega_\pi\left[1-\frac{M\delta^2}{4(m+2M)}\right].
$$

The frequency falls with the square of the departure from linearity, so a slightly bent molecule is hard to tell from a linear one by this frequency.

For $M\to\infty$ the silicon term disappears and

$$
\omega_{\rm fixed}=\sqrt{\frac{kx}{m}}=s\sqrt{\frac{2k}{m}} .
$$

Comparison with the full formula gives $\omega_{\rm fixed}/\omega=\sqrt P$. Holding silicon fixed therefore lowers the calculated frequency at every angle, and more strongly at smaller angles, where $P$ is smaller.

### A worked example

Take round model parameters: $f=0.32$ and $f'=0.02$ hartree/bohr², so $k=0.30$ hartree/bohr², and $\theta=160^\circ$. The masses are rounded to 28 and 16 atomic mass units, that is, $M=51040.9$ and $m=29166.2$ electron masses. The two inverse-mass terms are

$$
\frac1M=1.9592\times10^{-5},\qquad
\frac{x}{m}=\frac{1.93969}{29166.2}=6.6505\times10^{-5}.
$$

Their sum is $8.6097\times10^{-5}$, and

$$
\omega^2=0.30\times8.6097\times10^{-5}=2.5829\times10^{-5},
\qquad \omega=5.082\times10^{-3}\ \text{hartree}.
$$

This corresponds to 1115.4 cm⁻¹. The parameters were chosen and not calculated for a real defect, so the value illustrates the formula and predicts no measured line. Decimals are kept below because small differences are compared within the model.

The oxygen share of the kinetic energy is $P=6.6505/8.6097=0.772$. Each silicon atom moves 0.29 times as far as oxygen. Although silicon moves less, it holds 23% of the kinetic energy, and fixing it multiplies the frequency by $\sqrt{0.772}=0.879$. This gives the 980.3 cm⁻¹ quoted at the start.

| Angle | Finite $M$ (cm⁻¹) | Fixed silicon (cm⁻¹) |
|---|---:|---:|
| 100° | 929.8 | 762.6 |
| 120° | 1013.1 | 862.1 |
| 140° | 1076.2 | 935.4 |
| 160° | 1115.4 | 980.3 |
| 180° | 1128.7 | 995.5 |

Between 160° and 180° the finite-mass frequency rises by 13.3 cm⁻¹, and between 100° and 120° by 83.2 cm⁻¹, both taken from unrounded frequencies. At 160° the slope is 1.33 cm⁻¹ per degree.

The numerical output given after the text compares the formula with a diagonalization of the full force-constant matrix in all nine Cartesian coordinates. At seven angles from 75° to 180° the largest relative difference in frequency is $2.5\times10^{-9}$. At 180° the coupling $g$ was set to zero, because an energy term linear in the angle change is not smooth at the linear geometry. Tests at 160° also confirmed the mode shape, the dependence on $f-f'$, and the absence of any effect when $r$, $h$ and $g$ were changed together.

### When the force constant also changes

The slope above is taken at fixed $k$. In a real material a change of angle can come with a change of bonding. If $k$ depends on $\theta$, differentiating $\omega^2=k(1/M+x/m)$ gives

$$
\frac{d\omega}{d\theta}=\frac{\omega}{2k}\frac{dk}{d\theta}
+\frac{k\sin\theta}{2m\omega}.
$$

The first term can have either sign. In the example, a 1% change of $k$ shifts the frequency by 0.5%, or 5.6 cm⁻¹, as much as a change of angle by about 4° at the calculated slope. A frequency difference between two structures cannot be assigned to the angle until the force constants have been compared.

### Can an isotope shift give the angle?

Replacing oxygen by a heavier isotope of mass $m'$ leaves $k$ and $\theta$ unchanged if the electronic energy surface is the same for both isotopes. Let $\omega'$ be the new frequency and $R=(\omega'/\omega)^2$. Then $k$ cancels:

$$
R=\frac{1/M+x/m'}{1/M+x/m}.
$$

Multiply by the denominator and collect the terms in $x$:

$$
x\left(\frac Rm-\frac1{m'}\right)=\frac{1-R}{M},
\qquad
1-\cos\theta=\frac{1-R}{M(R/m-1/m')} .
$$

For fixed silicon $R=m/m'$, whatever the angle. The angular information in $R$ therefore comes from the silicon motion. The relation assumes that the silicon atoms are bound only to oxygen; the next section shows, in a simple spring model, how large the error can become when they are also bound to a crystal.

To find the sensitivity, differentiate $R$ with respect to $x$. The numerator of the derivative is

$$
\frac1{m'}\left(\frac1M+\frac xm\right)-\frac1m\left(\frac1M+\frac x{m'}\right)
=-\frac1M\left(\frac1m-\frac1{m'}\right),
$$

so that

$$
\frac{dx}{dR}=-\frac{M(1/M+x/m)^2}{1/m-1/m'}
=-\frac{(1+Mx/m)^2}{M(1/m-1/m')} .
$$

With $m'$ equal to 18 atomic mass units, the example has $1+Mx/m=4.394$ and $M(1/m-1/m')=0.1944$. The derivative is about $-99$: a small error in $R$ is magnified a hundredfold in $x$.

The heavy-oxygen line lies at 1066.5 cm⁻¹, 48.9 cm⁻¹ below the light one, and $R=0.91417$. From unrounded frequencies the inversion returns 160°. If the heavy line is read 1 cm⁻¹ too high, the inferred angle is 141°. If it is read 1 cm⁻¹ too low, the relation demands $1-\cos\theta=2.12$, which no real angle satisfies. Near the linear geometry the flatness of the cosine makes matters worse, since $d\theta=dx/\sin\theta$.

The relation also concerns harmonic frequencies. An observed transition contains an anharmonic contribution, which need not scale with mass in the same way. Contributions proportional to the frequencies themselves would leave $R$ unchanged. A departure from that proportion by 1 cm⁻¹ in the heavy line acts like the misreading above and is enough to spoil the angle in this example.

### What the surrounding crystal changes

A simple extension shows what the free molecule omits. Tie each silicon atom to a rigid surrounding by an isotropic spring of constant $\kappa$, and keep the equilibrium geometry. For motion at frequency $\omega$ the silicon equations become

$$
(M\omega^2-\kappa)a=ksS,\qquad (M\omega^2-\kappa)b=kcS,
$$

while oxygen still obeys $m\omega^2q=-2ksS$. Insert these into $S=s(a-q)+cb$ and divide by $S\ne0$:

$$
1=k\left[\frac1{M\omega^2-\kappa}+\frac{x}{m\omega^2}\right].
$$

The division leaves out one odd motion, with $S=0$ and oxygen at rest, in which the silicon atoms move perpendicular to their bonds with $\omega^2=\kappa/M$. For the other two, multiplying by both denominators gives a quadratic equation for $W=\omega^2$:

$$
MW^2-\left(\kappa+k+\frac{kxM}{m}\right)W+\frac{kx\kappa}{m}=0 .
$$

At $\kappa=0$ its roots are zero and the free-molecule value $W_0=k(1/M+x/m)$. To find the first change of the upper root, put $W=W_0+\Delta W$ and keep terms linear in $\kappa$ and $\Delta W$. The coefficient of $\Delta W$ is $2MW_0-MW_0=MW_0$, so

$$
\Delta W=\frac{\kappa(W_0-kx/m)}{MW_0}=\frac{\kappa}{M}(1-P).
$$

Weak springs raise the stretching frequency, in proportion to the silicon share of the kinetic energy. They do not move it towards the fixed-silicon value. That value, $W=kx/m$, is approached by the lower root when $\kappa\to\infty$, as the last two terms of the quadratic equation show. In this model, therefore, holding silicon fixed is a poor substitute for weak back bonds. In a crystal calculation the silicon neighbours should be displaced together with oxygen, and further shells added until the frequency settles.

The springs also disturb the isotope relation. Since $1-P=k/(MW_0)$, the relative change is

$$
\frac{\Delta W}{W_0}=\frac{\kappa k}{M^2W_0^2},
$$

which is larger for the heavier isotope because its $W_0$ is smaller. In this spring model the ratio $R$ therefore rises, and the free-molecule relation returns too small an angle. With $\kappa=0.03$ hartree/bohr², a tenth of $k$, the quadratic equation gives 1118.4 and 1069.8 cm⁻¹ for the two isotopes in the example. The relation then yields 148° although the true angle is 160°. The direction of this error, and of the frequency shift, is a property of the pure springs. Real back bonds also couple to the Si–O stretch. Adding a term $-\lambda\,\delta r_i\,(\mathbf e_i\cdot\mathbf u_i)$ for each bond, with $\lambda=0.01$ hartree/bohr² and the same $\kappa$, gives 1109.8 and 1060.9 cm⁻¹, below the free-molecule values, and an inferred angle of 168°; with $\lambda=0.02$ no real angle satisfies the relation. The surroundings can thus bias the angle either way. For oxygen in a crystal the free-molecule relation should not be used to determine the angle, even if the frequencies are purely harmonic.

### Other conditions for the formula

The silicon masses must be equal. If they are $M_1$ and $M_2$, opposite tensions $\pm kS$ give the two silicon atoms different accelerations along their bonds. The sum $\delta r_1+\delta r_2$ is then driven in proportion to $1/M_1-1/M_2$, and the antisymmetric stretch mixes with the symmetric vibrations.

The bonds must be equivalent. Unequal force constants destroy the mirror symmetry even when the masses are equal, and $h$ and $g$ can then enter the frequency.

The displacements must be small about a well-defined minimum. If the energy barrier at the linear geometry is comparable with the energy of the bending motion, the motion reaches the linear geometry and is not a small vibration about one bent structure. The angle is then spread over a range, and inserting a single equilibrium value of $\theta$ is no longer justified. The bending and its coupling to the stretch must be treated beyond the harmonic approximation. Interstitial oxygen in silicon is generally described as such a nearly linear unit with a very low barrier, so the formula gives at most a qualitative picture of its stretching line.

## Table of computed values

```
f  = 0.32 hartree/bohr^2
f' = 0.02 hartree/bohr^2
k = f - f' = 0.30 hartree/bohr^2
bond length = 3.0 bohr
bending constant = 0.05 hartree/rad^2
stretch-bend coupling = 0.01 hartree/(bohr rad)
silicon mass: 28 u = 51040.9 electron masses
oxygen mass: 16 u = 29166.2 electron masses
heavy oxygen mass: 18 u = 32812.0 electron masses
example angle = 160 degrees
1 - cos(theta) = 1.93969
1/M = 1.95921e-05 per electron mass
(1-cos(theta))/m = 6.65048e-05 per electron mass
omega^2, formula = 2.58291e-05 hartree^2 (hbar=1)
omega, formula = 5.082231e-03 hartree (hbar=1)
omega, diagonalized = 5.082231e-03 hartree (hbar=1)
wavenumber, formula = 1115.42 cm^-1
largest relative frequency error, all angles = 2.5e-09
angle (deg) | finite M (cm^-1) | fixed silicon (cm^-1)
 100 |   929.85 |   762.56
 120 |  1013.07 |   862.09
 140 |  1076.16 |   935.42
 160 |  1115.42 |   980.33
 180 |  1128.74 |   995.45
silicon/oxygen amplitude ratio = 0.2901
oxygen share of kinetic energy = 0.7724
slope at example angle = 1.326 cm^-1 per degree
relative drop, 180 to 175 deg, diagonalized = 7.4019e-04
relative drop, 180 to 175 deg, expansion = 7.4039e-04
heavy-oxygen wavenumber = 1066.48 cm^-1
isotope shift = 48.94 cm^-1
squared isotope frequency ratio R = 0.914173
angle recovered from isotope ratio = 160.00 degrees
heavy line read 1 cm^-1 high: angle = 141.3 degrees
heavy line read 1 cm^-1 low: 1-cos(theta) = 2.122 (>2)
```
